# Appendix: Closed solution of the linear dopant drift model

## 1. Model, conventions and result

An oxide film of thickness $D$ lies between two electrodes. A plane front, parallel to the electrodes, divides it into a doped part of thickness $w$ and an undoped part of thickness $D-w$. The state variable is the doped fraction $x=w/D$, with $0\le x\le 1$. The dopants are mobile and carry positive charge.

The resistance of the film is $R_{\rm on}$ when it is doped throughout and $R_{\rm off}$ when it is undoped throughout, with $R_{\rm off}>R_{\rm on}>0$. Each part is ohmic and uniform, and the current crosses the two parts in series. The resistance of the film, called its memristance, is therefore

$$M=R_{\rm on}x+R_{\rm off}(1-x)=R_{\rm off}-\Delta R\,x,\qquad \Delta R=R_{\rm off}-R_{\rm on}. \tag{1}$$

The current $i$ counts as positive when it flows from the doped side to the undoped side. The voltage $v$ across the film has the same sign as $i$, so that $v=Mi$.

The voltage across the doped part is $R_{\rm on}x\,i$, and it falls over the length $xD$. The field there is $R_{\rm on}i/D$, in which $x$ has cancelled. The model lets the front move with the drift velocity of the dopants in this field, at a constant mobility $\mu$, and it keeps the same rule in the limit $x\to0$. Then $D\,dx/dt=\mu R_{\rm on}i/D$, or

$$\frac{dx}{dt}=\frac{\mu R_{\rm on}}{D^2}\,i=\frac{i}{Q},\qquad Q=\frac{D^2}{\mu R_{\rm on}}. \tag{2}$$

The constant $Q$ has the dimension of charge. A positive current enlarges the doped part and lowers $M$. When the front has reached an electrode, it rests there for as long as the current pushes it outward.

Time is counted from an instant at which $M=M_0$. The flux is the time integral of the voltage, and one further constant shortens the formulas:

$$\varphi(t)=\int_0^t v(t')\,dt',\qquad \kappa=\frac{\Delta R}{Q}=\frac{(R_{\rm off}-R_{\rm on})\,\mu R_{\rm on}}{D^2}. \tag{3}$$

The result to be derived is

$$M(\varphi)=\sqrt{M_0^2-2\kappa\varphi}=\sqrt{M_0^2-\frac{2(R_{\rm off}-R_{\rm on})\,\mu R_{\rm on}}{D^2}\,\varphi}. \tag{4}$$

It holds as long as the front has not been held at an electrode since $t=0$. In terms of the flux, this means that $\varphi$ has stayed in the interval

$$\frac{M_0^2-R_{\rm off}^2}{2\kappa}\le\varphi\le\frac{M_0^2-R_{\rm on}^2}{2\kappa}. \tag{5}$$

For a constant voltage $V>0$ and a start at $x=0$, the front reaches $x=1$ after the time

$$t_{\rm sw}=\frac{D^2\,(R_{\rm off}+R_{\rm on})}{2\mu R_{\rm on}V}. \tag{6}$$

## 2. First derivation: the charge–flux curve and its inversion

This route follows the charge that has passed through the film,

$$q(t)=\int_0^t i(t')\,dt'.$$

**State as a function of charge.** Integration of (2) over time gives $x=x_0+q/Q$, where $x_0$ is the doped fraction at $t=0$. Inserted into (1), this gives

$$M=R_{\rm off}-\Delta R\,x_0-\frac{\Delta R}{Q}\,q=M_0-\kappa q. \tag{7}$$

The memristance falls linearly with the charge, whatever the time course of the current.

**Flux as a function of charge.** The voltage is $v=Mi$, with $v=d\varphi/dt$ and $i=dq/dt$. With (7),

$$\frac{d\varphi}{dt}=(M_0-\kappa q)\frac{dq}{dt}=\frac{d}{dt}\left(M_0q-\frac{\kappa q^2}{2}\right).$$

Both $\varphi$ and $q$ vanish at $t=0$, so

$$\varphi=M_0q-\frac{\kappa q^2}{2}. \tag{8}$$

**Inversion.** Equation (8) is a quadratic equation for $q$, namely $\kappa q^2-2M_0q+2\varphi=0$, with the roots

$$q=\frac{M_0\pm\sqrt{M_0^2-2\kappa\varphi}}{\kappa}.$$

The radicand is positive along the motion, because (8) and (7) turn it into a square:

$$M_0^2-2\kappa\varphi=M_0^2-2\kappa M_0q+\kappa^2q^2=(M_0-\kappa q)^2=M^2\ge R_{\rm on}^2.$$

Inserted into (7), the upper sign gives $M=-\sqrt{M_0^2-2\kappa\varphi}$ and the lower sign gives $M=+\sqrt{M_0^2-2\kappa\varphi}$. Equation (1) with $0\le x\le1$ requires $M>0$, which selects the lower sign. This is (4), and the charge follows with it:

$$q(\varphi)=\frac{M_0-\sqrt{M_0^2-2\kappa\varphi}}{\kappa}. \tag{9}$$

**Full switching.** The passage from $x=0$ to $x=1$ requires the charge $q=Q$. With $M_0=R_{\rm off}$ and $\kappa Q=\Delta R$, equation (8) gives the flux

$$\varphi_{\rm sw}=R_{\rm off}Q-\frac{\Delta R\,Q}{2}=\frac{Q\,(R_{\rm off}+R_{\rm on})}{2}. \tag{10}$$

At constant voltage the flux is $Vt$. Setting $Vt_{\rm sw}=\varphi_{\rm sw}$ and inserting $Q$ from (2) gives (6).

## 3. Second derivation: a Taylor series in the flux

This route makes no use of the charge. It builds the memristance from its derivatives at the starting point and then sums the series.

**Equation in the flux.** With $i=v/M$, equations (1) and (2) give

$$\frac{dM}{dt}=-\Delta R\,\frac{dx}{dt}=-\frac{\kappa v}{M}. \tag{11}$$

Let $N(\varphi)$ be the solution of

$$\frac{dN}{d\varphi}=-\frac{\kappa}{N},\qquad N(0)=M_0. \tag{12}$$

By the chain rule, $N(\varphi(t))$ has the time derivative $-\kappa v/N$, so it satisfies (11) with the correct starting value. For a bounded, piecewise continuous voltage the right side of (11) is Lipschitz continuous in $M$ on $M\ge R_{\rm on}$, because its derivative with respect to $M$ is at most $\kappa|v|_{\max}/R_{\rm on}^2$ in magnitude. The solution of (11) is then unique, and $M(t)=N(\varphi(t))$.

**All derivatives.** Repeated differentiation of (12) gives, for $n\ge1$,

$$\frac{d^nN}{d\varphi^n}=-(2n-3)!!\,\kappa^n N^{1-2n}, \tag{13}$$

where $(2n-3)!!$ is the product of the odd numbers from 1 to $2n-3$, and $(-1)!!=1$. For $n=1$ this is (12). If it holds for some $n$, one more differentiation gives

$$\frac{d^{n+1}N}{d\varphi^{n+1}}=-(2n-3)!!\,\kappa^n(1-2n)N^{-2n}\left(-\frac{\kappa}{N}\right)=-(2n-1)!!\,\kappa^{n+1}N^{-1-2n},$$

which is (13) with $n+1$ in place of $n$. The formula is thus proved by induction.

**The series.** The right side of (12) is an analytic function of $N$ near $N=M_0>0$. By Cauchy's theorem for analytic differential equations, $N$ is analytic near $\varphi=0$ and equals its Taylor series there. With the dimensionless flux $z=\kappa\varphi/M_0^2$, equation (13) gives

$$N=M_0\left[1-\sum_{n=1}^{\infty}\frac{(2n-3)!!}{n!}\,z^n\right]. \tag{14}$$

**The sum.** The binomial series of $(1-2z)^{1/2}$ converges for $|2z|<1$. Its coefficient of $z^n$ is

$$(-2)^n\binom{1/2}{n}=(-2)^n\,\frac{(-1)^{n-1}(2n-3)!!}{2^n\,n!}=-\frac{(2n-3)!!}{n!},\qquad n\ge1.$$

These are the coefficients in (14). Near $\varphi=0$ the solution is therefore

$$N=M_0\sqrt{1-2z}=\sqrt{M_0^2-2\kappa\varphi}.$$

**Continuation to the full range.** Let $G(\varphi)=\sqrt{M_0^2-2\kappa\varphi}$. This function is positive and analytic for all real $\varphi<M_0^2/(2\kappa)$, and the expression $dG/d\varphi+\kappa/G$ is therefore analytic there too. This expression vanishes near $\varphi=0$, hence by the identity theorem it vanishes on the whole interval. So $G$ solves (12) there, also at negative fluxes for which the series (14) diverges. The range (5) lies inside this interval because $R_{\rm on}>0$. The uniqueness of the solution of (11) then gives (4) throughout (5).

**Full switching.** With $M_0=R_{\rm off}$, the front reaches the far electrode when $G=R_{\rm on}$. This occurs at

$$\varphi_{\rm sw}=\frac{R_{\rm off}^2-R_{\rm on}^2}{2\kappa}=\frac{(R_{\rm off}-R_{\rm on})(R_{\rm off}+R_{\rm on})\,Q}{2\,(R_{\rm off}-R_{\rm on})}=\frac{Q\,(R_{\rm off}+R_{\rm on})}{2}.$$

Division by the constant voltage $V$ gives (6) again.

**Curvature.** For $n\ge2$, every derivative in (13) is negative. In particular, $M(\varphi)$ is concave: equal additions of flux lower the memristance by growing amounts.

## 4. Square pulses on a WO₃ film

The model is now applied to a WO₃ film of thickness 50 nm under square pulses of 1.5 V. Each pulse lasts 2 ms, and the voltage between pulses is zero. The remaining parameters are assumed: $R_{\rm on}=$ 5.00 kΩ, $R_{\rm off}=$ 100 kΩ and $\mu=$ 10⁻⁸ cm²/(V s). The numbers below are results of this model with these parameters. The film starts at $x=0$.

**Switching time.** The scale charge is $Q=$ 5.00 × 10⁻⁷ C, and (10) gives $\varphi_{\rm sw}=$ 0.0262 V s. Under a constant voltage equal to the pulse height, the full passage takes $t_{\rm sw}=$ 17.5 ms.

**Resistance after $n$ pulses.** A pulse of height $V$ and width $\tau$ adds the flux $V\tau$. Between pulses $v=0$, hence $i=0$, and the front stands still. After $n$ pulses the flux is $nV\tau$, and (4) becomes

$$M_n=\sqrt{R_{\rm off}^2-2\kappa nV\tau}. \tag{15}$$

The square of the memristance falls by the same amount with each pulse. The memristance itself falls by

$$M_{n-1}-M_n=\frac{M_{n-1}^2-M_n^2}{M_{n-1}+M_n}=\frac{2\kappa V\tau}{M_{n-1}+M_n},$$

which grows from pulse to pulse because the denominator shrinks.

| Pulses $n$ | $M_n$ (kΩ) | Doped fraction $x$ |
|---|---|---|
| 0 | 100 | 0 |
| 1 | 94.1 | 0.0618 |
| 2 | 87.9 | 0.128 |
| 4 | 73.8 | 0.276 |
| 6 | 56.2 | 0.461 |
| 7 | 44.9 | 0.580 |
| 8 | 29.7 | 0.740 |

The first pulse lowers the memristance by 5.87 kΩ and the eighth by 15.3 kΩ.

**Completion.** The ratio $\varphi_{\rm sw}/(V\tau)$ is 8.75, so the front arrives during the ninth pulse. It does so 1.50 ms after that pulse begins. For the rest of the pulse the film stays at $x=1$ and $M=R_{\rm on}$.

**Course of the passage.** From $x=0$, the charge needed to reach the fraction $x$ is $xQ$. By (8) the corresponding flux is

$$\varphi(x)=Q\left(R_{\rm off}x-\frac{\Delta R\,x^2}{2}\right). \tag{16}$$

At constant voltage the first half of the film is crossed in 12.7 ms and the second half in 4.79 ms. The current rises meanwhile from $V/R_{\rm off}=$ 0.0150 mA to $V/R_{\rm on}=$ 0.300 mA, and by (2) the speed of the front rises in the same ratio.

**Energy.** At a fixed pulse height, the energy delivered until the front arrives is

$$\int Vi\,dt=VQ=\frac{VD^2}{\mu R_{\rm on}}. \tag{17}$$

For the parameters above it is 7.50 × 10⁻⁷ J. The time between pulses contributes nothing, since voltage and current are then zero.

**Reversed pulses.** A pulse of height $-V$ adds the flux $-V\tau$. If the front has not been held at an electrode, $n$ positive pulses followed by $n$ negative ones give zero total flux, and (4) returns the film to $M_0$.

After nine positive pulses from $x=0$ this is no longer so. The front has been held at $x=1$ during the last part of the ninth pulse, and the flux supplied in that part has left no trace in $x$. The count of flux must restart at $M_0=R_{\rm on}$. One negative pulse then gives $\sqrt{R_{\rm on}^2+2\kappa V\tau}=$ 34.1 kΩ, which is larger than the 29.7 kΩ found after eight positive pulses, although the total applied flux is the same.

**Scaling.** With the ratio $r=R_{\rm off}/R_{\rm on}$, equation (6) reads

$$t_{\rm sw}=\frac{D^2(1+r)}{2\mu V}.$$

For films of fixed resistivities in the two parts, both resistances are proportional to $D$ and inversely proportional to the electrode area, so $r$ depends on neither. The switching time then grows as $D^2$ and is independent of the area. The energy (17) grows in proportion to the area, because $R_{\rm on}$ is inversely proportional to it.

## 5. What each route assumes

**Premises shared by both routes.** Both start from (1) and (2), and thus from the following conditions.

- The front is plane, and the two parts are uniform, ohmic and in series.
- The resistances $R_{\rm on}$ and $R_{\rm off}$ and the mobility $\mu$ are constant, which excludes a change of temperature that would alter them.
- The drift velocity is proportional to the field in the doped part. Diffusion of the dopants is left out, so the state stands still at zero current.
- The whole applied voltage falls across the film.
- The front has not been held at an electrode since the flux was set to zero.

**The first route.** It needs $dx/dt$ to be proportional to $i$ with a factor that does not depend on $x$. This makes $x$ linear in $q$ and (8) quadratic. It needs $M>0$ to select the root. It applies to every trajectory for which the integrals of $i$ and $v$ exist and (2) holds, and it requires no theorem on the uniqueness of solutions.

If the rate is multiplied by a positive window function $f(x)$, so that $dx/dt=f(x)\,i/Q$, then $dq=Q\,dx/f(x)$ and

$$\varphi=Q\int_{x_0}^{x}\frac{R_{\rm off}-\Delta R\,s}{f(s)}\,ds.$$

The flux is still a function of the state, but for a general $f$ the quadratic equation is lost, and (4) with it.

**The second route.** It assumes a bounded, piecewise continuous voltage, which is sufficient for (11) to have a unique solution. It needs $M_0>0$, so that $\kappa/N$ is analytic at the start. It also needs $dM/d\varphi$ to depend on $M$ alone. A window function preserves this last property, since $x$ is a function of $M$ by (1), but it changes the right side of (12) to $-\kappa f/N$. The derivatives (13) and the sum of the series then change as well.

**A relaxed premise.** Let a constant resistance $R_s$ lie in series with the film, and let $v$ and $\varphi$ refer to the whole circuit. Then $v=(M+R_s)\,i$, while (7) is unchanged. The first route gives $\varphi=(M_0+R_s)q-\kappa q^2/2$, and the positive root is

$$M+R_s=\sqrt{(M_0+R_s)^2-2\kappa\varphi}. \tag{18}$$

The second route starts from $dN/d\varphi=-\kappa/(N+R_s)$. This is (12) for the sum $N+R_s$ and leads to the same formula. With $q=Q$ and $M_0=R_{\rm off}$, the time for full switching at constant voltage becomes

$$t_{\rm sw}=\frac{Q}{V}\left(\frac{R_{\rm off}+R_{\rm on}}{2}+R_s\right),$$

which reduces to (6) for $R_s=0$.